# Lanthanide contraction of 5p and 6s: 4f screening and relativity: test program

```python
"""Lanthanide contraction from mean radii <r> of the 5p and 6s shells.

Result under test: in neutral atoms [Xe]4f^n 5d^1 6s^2 (Z = 57+n), more than
half of the La-to-Lu decrease of <r> is already present without relativity,
and it is caused by incomplete screening of the added protons by 4f electrons.
Model: spherical Kohn-Sham atom, local Dirac exchange only, point nucleus.
Symbols (Hartree atomic units): r radius, u radial density (integral = number
of electrons), z = r*(Hartree + exchange potential), c speed of light,
kappa Dirac angular number, P and Q large and small radial components.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_triangular

C = 1.0 / constants.fine_structure
PM = constants.physical_constants["Bohr radius"][0] * 1e12
x = np.linspace(np.log(1e-7), np.log(60.0), 520)
r = np.exp(x)
weight = (x[1] - x[0]) * r
NONREL = (-1, -2, -3, -4)
REL = (-1, 1, -2, 2, -3, 3, -4)
cache = {}


def angular(kappa):
    return kappa if kappa > 0 else -kappa - 1


def channel(kappa, ratio):
    """Orthonormal Gaussian bases for P and, by kinetic balance, for Q."""
    if (kappa, ratio) in cache:
        return cache[kappa, ratio]
    l = angular(kappa)
    low, high = 0.006, (2e7, 2e7, 2e5, 2e4)[l]
    count = int(np.log(high / low) / np.log(ratio)) + 2
    a = low * ratio ** np.arange(count)
    R = r[:, None]
    f = R ** (l + 1) * np.exp(-a * R**2)
    f /= np.sqrt(weight @ f**2)
    df = ((l + 1 + kappa) / R - 2 * a * R) * f
    chol = np.linalg.cholesky(f.T @ (weight[:, None] * f))
    large = solve_triangular(chol, f.T, lower=True).T
    dlarge = solve_triangular(chol, df.T, lower=True).T
    g = df / np.sqrt(weight @ df**2)
    chol = np.linalg.cholesky(g.T @ (weight[:, None] * g))
    small = solve_triangular(chol, g.T, lower=True).T
    wd = weight[:, None] * dlarge
    cache[kappa, ratio] = (large, small, small.T @ wd, 0.5 * dlarge.T @ wd)
    return cache[kappa, ratio]


def orbitals(kappa, v, c, number, ratio=2.1):
    """Lowest electron energies and normalized radial densities."""
    large, small, link, kinetic = channel(kappa, ratio)
    wv = (weight * v)[:, None]
    vl = large.T @ (wv * large)
    if c is None:
        e, vec = np.linalg.eigh(kinetic + vl)
        return e[:number], (large @ vec[:, :number]) ** 2
    m = large.shape[1]
    vs = small.T @ (wv * small) - 2 * c**2 * np.eye(m)
    e, vec = np.linalg.eigh(np.block([[vl, c * link.T], [c * link, vs]]))
    vec = vec[:, m:m + number]
    return e[m:m + number], (large @ vec[:m]) ** 2 + (small @ vec[m:]) ** 2


def hartree_z(u):
    inside = CubicSpline(x, u * r).antiderivative()(x)
    tail = CubicSpline(x, u).antiderivative()(x)
    return inside + r * (tail[-1] - tail)


def mean_r(density):
    return float(weight @ (r * density))


def scf(charge, n4f, n5d=1.0, c=None, start=None, xfac=1.0,
        frozen=None, frozen_exchange=True, ratio=2.1):
    """Self-consistent atom; frozen is an optional fixed extra density,
    which may act by electrostatics alone (frozen_exchange=False)."""
    occ = {0: [2] * 6, 1: [6] * 4, 2: [10, 10, n5d], 3: [n4f]}
    fixed = np.zeros_like(r) if frozen is None else frozen
    z = start.copy()
    zs, residuals = [], []
    for _ in range(200):
        v = (z - charge) / r
        relaxed = np.zeros_like(r)
        shell, split, band = {}, {}, 0.0
        for kappa in (NONREL if c is None else REL):
            l = angular(kappa)
            share = 1.0 if c is None else abs(kappa) / (2 * l + 1)
            e, d = orbitals(kappa, v, c, len(occ[l]), ratio)
            for k, q in enumerate(occ[l]):
                n = l + 1 + k
                shell[n, l] = shell.get((n, l), 0.0) + share * d[:, k]
                split[n, kappa] = d[:, k]
                relaxed += q * share * d[:, k]
                band += q * share * e[k]
        u = relaxed + fixed
        ux = u if frozen_exchange else relaxed
        zh = hartree_z(u)
        vx = -xfac * np.cbrt(3 * ux / (4 * np.pi**2 * r**2))
        res = zh + r * vx - z
        if np.max(np.abs(res)) < 1e-6:
            kin = band - weight @ (u * v)
            pot = weight @ (u * (-charge / r + 0.5 * zh / r + 0.75 * vx))
            return SimpleNamespace(z=z, v=v, shell=shell, split=split,
                                   virial=-pot / kin, p=mean_r(shell[5, 1]),
                                   s=mean_r(shell[6, 0]))
        zs, residuals = (zs + [z])[-7:], (residuals + [res])[-7:]
        new = z + 0.3 * res
        if len(zs) > 1:
            dr = np.array([res - b for b in residuals[:-1]]).T
            dz = np.array([z - b for b in zs[:-1]]).T
            coef = np.linalg.lstsq(dr, res, rcond=1e-10)[0]
            new = new - (dz + 0.3 * dr) @ coef
        z = new
    raise AssertionError("self-consistency not reached")


# Dirac solver against closed hydrogenic results
zh_test = 71
gamma = np.sqrt(1 - (zh_test / C) ** 2)
es, ds = orbitals(-1, -zh_test / r, C, 2)
ep, dp = orbitals(1, -zh_test / r, C, 1)
e1 = C**2 * (gamma - 1)
e2 = C**2 * (np.sqrt((1 + gamma) / 2) - 1)
assert abs(es[0] / e1 - 1) < 1e-4
assert abs(es[1] / e2 - 1) < 1e-4 and abs(ep[0] / e2 - 1) < 1e-4
assert abs(mean_r(ds[:, 0]) * zh_test / (gamma + 0.5) - 1) < 1e-4

# Series with and without relativity
counts = list(range(0, 15, 2))
names = ["La", "Pr", "Pm", "Eu", "Tb", "Ho", "Tm", "Lu"]
guess = 57 * (1 - (1 + r * 57 ** (1 / 3) / 1.77) ** -2)
nr, rel = [], []
for n in counts:
    nr.append(scf(57 + n, n, start=nr[-1].z if nr else guess))
    rel.append(scf(57 + n, n, c=C, start=rel[-1].z if rel else nr[0].z))
print("Mean radii in bohr, configuration 4f^n 5d^1 6s^2")
print("atom  Z  n  5p nonrel  5p rel  6s nonrel  6s rel")
for name, n, a, b in zip(names, counts, nr, rel):
    print(f"{name:3s} {57+n:3d} {n:2d}  {a.p:8.4f} {b.p:8.4f}"
          f"  {a.s:8.4f} {b.s:8.4f}")

for key, label in (("p", "5p"), ("s", "6s")):
    a = np.array([getattr(t, key) for t in nr])
    b = np.array([getattr(t, key) for t in rel])
    assert np.all(np.diff(a) < 0) and np.all(np.diff(b) < 0)
    da, db = a[0] - a[-1], b[0] - b[-1]
    logshare = np.log(a[0] / a[-1]) / np.log(b[0] / b[-1])
    assert da / db > 0.5 and logshare > 0.5
    print(f"{label} La-Lu contraction nonrel: {da:.4f} bohr = "
          f"{da*PM:.2f} pm, {100*da/a[0]:.2f} %")
    print(f"{label} La-Lu contraction rel:    {db:.4f} bohr = "
          f"{db*PM:.2f} pm, {100*db/b[0]:.2f} %")
    print(f"{label} nonrel share: {100*da/db:.1f} %; remainder "
          f"{100*(1-da/db):.1f} %; log share {100*logshare:.1f} %")
    print(f"{label} shift nonrel minus rel: La {a[0]-b[0]:.4f}, "
          f"Lu {a[-1]-b[-1]:.4f} bohr")
for kappa, label in ((1, "5p1/2"), (-2, "5p3/2")):
    ends = [mean_r(t.split[5, kappa]) for t in (rel[0], rel[-1])]
    print(f"{label} rel: La {ends[0]:.4f}, Lu {ends[1]:.4f}, "
          f"contraction {ends[0]-ends[1]:.4f} bohr")
print(f"Lu 4f mean radius: nonrel {mean_r(nr[-1].shell[4, 3]):.4f}, "
      f"rel {mean_r(rel[-1].shell[4, 3]):.4f} bohr")

# Numerical checks of the self-consistent atoms
eu = nr[3]
assert abs(eu.virial - 2) < 5e-5
print(f"Eu nonrel virial ratio -V/T: {eu.virial:.6f}")
slow = scf(71, 14, c=30 * C, start=nr[-1].z)
limit_error = max(abs(slow.p - nr[-1].p), abs(slow.s - nr[-1].s))
assert limit_error < 1e-3
dense = scf(71, 14, c=C, start=rel[-1].z, ratio=1.85)
basis_error = max(abs(dense.p - rel[-1].p), abs(dense.s - rel[-1].s))
assert basis_error < 1e-3
print(f"Lu radius change, c times 30 vs nonrel: {limit_error:.1e} bohr")
print(f"Lu radius change, denser basis: {basis_error:.1e} bohr")

# Potential of one added proton plus one 4f electron, in Eu
u4f = eu.shell[4, 3]
pair = (hartree_z(u4f) - 1) / r
u_spline, pair_spline = CubicSpline(x, u4f), CubicSpline(x, pair)
print(f"Eu nonrel 4f mean radius: {mean_r(u4f):.4f} bohr")
for radius in (0.5, 1.0, 2.0):
    direct = -quad(lambda t: u_spline(np.log(t)) * (1/radius - 1/t),
                   radius, 40, epsabs=1e-9, limit=200)[0]
    value = float(pair_spline(np.log(radius)))
    assert abs(direct - value) < 1e-5 and value < 0
    print(f"Eu pair potential at {radius:.1f} bohr: {value:.5f} hartree")

# One step from Eu: bare proton first, then its 4f electron
bare = scf(64, 6, start=eu.z)
full = scf(64, 7, start=eu.z)
inside = CubicSpline(x, u4f * r).antiderivative()(x)
for key, label, n, l in (("p", "5p", 5, 1), ("s", "6s", 6, 0)):
    r0, r1, r2 = (getattr(t, key) for t in (eu, bare, full))
    d = orbitals(-l - 1, eu.v + pair, None, n - l)[1][:, -1]
    frozen_shift = mean_r(d) - r0
    unscreened = weight @ (eu.shell[n, l] * (1 - inside))
    sigma = (r2 - r1) / (r0 - r1)
    assert frozen_shift < 0 and r2 < r0 and 0 < sigma < 1
    print(f"Eu {label}: unscreened fraction {unscreened:.4f}, "
          f"screening efficiency {sigma:.4f}")
    print(f"Eu {label} shifts: bare proton {r1-r0:.4f}, pair frozen "
          f"{frozen_shift:.4f}, pair relaxed {r2-r0:.4f} bohr")

# Control: compress the frozen 4f density of Lu, relax everything else.
# Screening is complete only when the 4f charge lies deep inside the K shell.
lu4f = 14 * nr[-1].shell[4, 3]
lu_spline = CubicSpline(x, lu4f)
scales = (1.0, 0.5, 0.25, 0.1, 0.01, 0.0005)
left = {}
for exchange in (True, False):
    start, previous, rows = nr[-1].z, hartree_z(lu4f), []
    for scale in scales:
        xs = x - np.log(scale)
        u = np.where(xs <= x[-1], lu_spline(np.minimum(xs, x[-1])), 0)
        u = np.maximum(u / scale, 0)
        current = hartree_z(u)
        t = scf(71, 0, start=start - previous + current, frozen=u,
                frozen_exchange=exchange)
        start, previous = t.z, current
        rows.append([(nr[0].p - t.p) / (nr[0].p - nr[-1].p),
                     (nr[0].s - t.s) / (nr[0].s - nr[-1].s)])
    left[exchange] = np.array(rows)
print("Lu nonrel, contraction left in % when 4f radius is scaled")
print("scale   5p   6s | without 4f exchange: 5p   6s")
for scale, a, b in zip(scales, 100 * left[True], 100 * left[False]):
    print(f"{scale:6.4f} {a[0]:7.1f} {a[1]:7.1f} | {b[0]:7.1f} {b[1]:7.1f}")
assert np.all(np.abs(left[True][0] - 1) < 1e-3)
assert np.all(np.diff(left[True][:3], axis=0) < 0)
assert np.all(np.abs(left[True][-1]) < 0.05)
assert np.all(np.abs(left[False][-1]) < 0.05)

# Same attribution with Slater's exchange, 3/2 times the Dirac potential
ends = [scf(57 + n, n, c=c, start=s.z, xfac=1.5)
        for c, family in ((None, nr), (C, rel))
        for n, s in ((0, family[0]), (14, family[-1]))]
for key, label in (("p", "5p"), ("s", "6s")):
    q = [getattr(t, key) for t in ends]
    share = (q[0] - q[1]) / (q[2] - q[3])
    assert share > 0.5
    print(f"Slater exchange {label}: contraction nonrel {q[0]-q[1]:.4f}, "
          f"rel {q[2]-q[3]:.4f} bohr, share {100*share:.1f} %")

# Effect of the actual Eu ground configuration
ground = scf(63, 7, n5d=0.0, c=C, start=rel[3].z)
print(f"Eu rel 4f^7 6s^2: 5p {ground.p:.4f}, 6s {ground.s:.4f} bohr")
print("tests ok")
```

Running it gives:

```
Mean radii in bohr, configuration 4f^n 5d^1 6s^2
atom  Z  n  5p nonrel  5p rel  6s nonrel  6s rel
La   57  0    1.8294   1.8085    4.6906   4.4972
Pr   59  2    1.7523   1.7240    4.5661   4.3482
Pm   61  4    1.6873   1.6538    4.4576   4.2198
Eu   63  6    1.6304   1.5924    4.3591   4.1020
Tb   65  8    1.5792   1.5371    4.2677   3.9910
Ho   67 10    1.5327   1.4865    4.1817   3.8849
Tm   69 12    1.4899   1.4397    4.1003   3.7825
Lu   71 14    1.4503   1.3961    4.0226   3.6827
5p La-Lu contraction nonrel: 0.3791 bohr = 20.06 pm, 20.72 %
5p La-Lu contraction rel:    0.4124 bohr = 21.82 pm, 22.80 %
5p nonrel share: 91.9 %; remainder 8.1 %; log share 89.7 %
5p shift nonrel minus rel: La 0.0209, Lu 0.0542 bohr
6s La-Lu contraction nonrel: 0.6681 bohr = 35.35 pm, 14.24 %
6s La-Lu contraction rel:    0.8145 bohr = 43.10 pm, 18.11 %
6s nonrel share: 82.0 %; remainder 18.0 %; log share 76.9 %
6s shift nonrel minus rel: La 0.1935, Lu 0.3399 bohr
5p1/2 rel: La 1.7526, Lu 1.3180, contraction 0.4346 bohr
5p3/2 rel: La 1.8365, Lu 1.4352, contraction 0.4013 bohr
Lu 4f mean radius: nonrel 0.6944, rel 0.7275 bohr
Eu nonrel virial ratio -V/T: 2.000000
Lu radius change, c times 30 vs nonrel: 3.4e-04 bohr
Lu radius change, denser basis: 1.0e-05 bohr
Eu nonrel 4f mean radius: 0.8523 bohr
Eu pair potential at 0.5 bohr: -0.64145 hartree
Eu pair potential at 1.0 bohr: -0.07180 hartree
Eu pair potential at 2.0 bohr: -0.00216 hartree
Eu 5p: unscreened fraction 0.1372, screening efficiency 0.6970
Eu 5p shifts: bare proton -0.0865, pair frozen -0.0866, pair relaxed -0.0262 bohr
Eu 6s: unscreened fraction 0.0136, screening efficiency 0.9357
Eu 6s shifts: bare proton -0.7231, pair frozen -0.2400, pair relaxed -0.0465 bohr
Lu nonrel, contraction left in % when 4f radius is scaled
scale   5p   6s | without 4f exchange: 5p   6s
1.0000   100.0   100.0 |    94.1    95.6
0.5000    53.1    70.7 |    51.4    69.6
0.2500    36.0    64.0 |    35.6    64.0
0.1000    18.7    57.6 |    17.6    57.4
0.0100    -1.4    13.5 |    -1.2    11.0
0.0005    -0.0     0.1 |    -0.0     0.0
Slater exchange 5p: contraction nonrel 0.3532, rel 0.3821 bohr, share 92.4 %
Slater exchange 6s: contraction nonrel 0.5655, rel 0.6814 bohr, share 83.0 %
Eu rel 4f^7 6s^2: 5p 1.6347, 6s 4.3328 bohr
tests ok
```
